# BenDaniel–Duke matching conditions

**Claim.** At a step in mass and band edge, the envelope $F$ and the quantity $F'/m$ are continuous. The envelope $F$ then has a kink (its slope $F'$ jumps) if the masses differ and $F'\neq0$, and the probability current passes the interface unchanged.

## 1. Premises and conventions

**Geometry.** The growth axis $z$ is the cubic axis [001]. Layer A (CdTe) fills $z<0$ and layer B (Cd$_{1-s}$Zn$_s$Te, zinc fraction $s=$ 0.2) fills $z>0$. A prime means $d/dz$.

**Energy.** Hole energies are counted downward from the heavy-hole edge of A, so that hole masses are positive. The hole amplitude obeys $i\hbar\,\partial_tF=HF$.

**Bulk Hamiltonian.** Each layer is described by the Luttinger Hamiltonian of the $J=3/2$ multiplet, with dimensionless $J_i$ and $\{a,b\}=(ab+ba)/2$:

$$H_L=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\big(\{k_x,k_y\}\{J_x,J_y\}+\text{cyclic}\big)\Big].$$

**Zero in-plane wave vector.** For $k_x=k_y=0$ the $\gamma_3$ terms vanish and

$$H_L=\frac{\hbar^2k_z^2}{2m_0}\Big[\gamma_1+\tfrac52\gamma_2-2\gamma_2J_z^2\Big].$$

This is diagonal in $J_z$. The heavy holes $J_z=\pm3/2$ have $J_z^2=9/4$, hence

$$\frac1m=\frac{\gamma_1-2\gamma_2}{m_0},\qquad \gamma_1>2\gamma_2 .$$

**Strain.** The strain is biaxial: $\epsilon_{xx}=\epsilon_{yy}$, without shear. The deformation-potential term then contains

$$\sum_i\epsilon_{ii}J_i^2=\epsilon_{xx}J^2+(\epsilon_{zz}-\epsilon_{xx})J_z^2,$$

which is diagonal in $J_z$ too. It shifts the heavy-hole edge and is absorbed in $V(z)$.

**Heterostructure.** Both layers use the same band-edge Bloch functions, so $F$ is the coefficient of the same function on either side. With $k_z\to-i\,d/dz$, the material coefficient is placed between the two derivatives. Each heavy-hole component then obeys

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1{m(z)}\frac{dF}{dz}\right)+V(z)F=EF. \tag{1}$$

**The step.** The abrupt interface is the limit $w\to0$ of a graded layer $|z|<w/2$. Inside it $m$ and $V$ vary smoothly between their bulk values. They stay within bounds that do not depend on $w$, and $m>0$. The energy $E$ is real and fixed.

## 2. Derivation of the matching conditions

**Step 1: first-order form.** Define $u=F'/m$. Equation (1) becomes

$$F'=m\,u,\qquad u'=\frac{2}{\hbar^2}(V-E)F. \tag{2}$$

No derivative of $m$ or $V$ appears.

**Step 2: scaled variables.** Choose a fixed length $\ell$ and set

$$G=\ell m_0u,\qquad \mu=\frac{m}{m_0},\qquad g=\frac{2m_0\ell^2(V-E)}{\hbar^2}.$$

For the column $y=(F,G)^T$, equation (2) reads

$$y'=\frac1\ell\,M(z)\,y,\qquad M=\begin{pmatrix}0&\mu\\ g&0\end{pmatrix}.$$

**Step 3: bound on growth.** Since $My=(\mu G,\,gF)^T$, one has $|My|\le K|y|$, where $K$ is an upper bound of $\mu$ and $|g|$. By the premise on the step, $K$ can be chosen independent of $w$. Therefore

$$\frac{d|y|^2}{dz}=\frac2\ell\,\mathrm{Re}\,(y^\dagger My)\le\frac{2K}{\ell}|y|^2 ,$$

and integration from $-w/2$ gives

$$|y(z)|\le|y(-w/2)|\,e^{K(z+w/2)/\ell}.$$

**Step 4: integrate across the layer.**

$$|y(w/2)-y(-w/2)|\le\frac K\ell\int_{-w/2}^{w/2}|y|\,dz\le\left(e^{Kw/\ell}-1\right)|y(-w/2)|.$$

Hold the solution in A fixed and let $w\to0$. Then $y(-w/2)$ tends to the interface value of that solution, and the right-hand side tends to zero. Both components of $y$ are continuous in the limit:

$$\boxed{F(0^-)=F(0^+),\qquad \frac{F'(0^-)}{m_A}=\frac{F'(0^+)}{m_B}} \tag{3}$$

The two conditions have separate origins in (2). Integrating $u'$ gives continuity of $F'/m$, because $(V-E)F$ is bounded. Integrating $F'$ gives continuity of $F$, because $mu$ is bounded.

**Kink.** If $F'(0^-)\neq0$, the second condition gives

$$\frac{F'(0^+)}{F'(0^-)}=\frac{m_B}{m_A}. \tag{4}$$

The slope is larger in magnitude on the side of the heavier mass. If $F'(0^-)=0$, then $F'(0^+)=0$ as well, and there is no kink.

## 3. Current and Hermiticity

**Current in a layer.** From $i\hbar\,\partial_tF=HF$ with real $V$,

$$\partial_t|F|^2=\frac2\hbar\,\mathrm{Im}(F^*HF)=-\hbar\,\mathrm{Im}\big[F^*(F'/m)'\big].$$

Now $(F^*F'/m)'=|F'|^2/m+F^*(F'/m)'$, and the first term on the right is real. Hence

$$\partial_t|F|^2=-\partial_zj,\qquad j=\frac\hbar m\,\mathrm{Im}(F^*F'). \tag{5}$$

**Current at the interface.** Write $j=\hbar\,\mathrm{Im}(F^*u)$. By (3) both factors are continuous, so $j(0^-)=j(0^+)$. In a stationary state $\partial_t|F|^2=0$, so $j$ is constant within each layer, and therefore has one value throughout the structure.

**Contrast.** Suppose $F$ and $F'$ were continuous instead. Then $\mathrm{Im}(F^*F')$ would be continuous, and (5) would give $j(0^+)/j(0^-)=m_A/m_B$ for a nonzero current. With unequal masses, probability would appear or vanish at the interface.

**Hermiticity.** Let $\Phi$ and $F$ both satisfy (3) and vanish, together with their derivatives, as $|z|\to\infty$. Define

$$W=\Phi^*\frac{F'}m-\frac{\Phi'^*}m F .$$

Within each layer, $\Phi^*HF-(H\Phi)^*F=-(\hbar^2/2)\,W'$. Integrating over the two layers separately gives

$$\int\left[\Phi^*HF-(H\Phi)^*F\right]dz=\frac{\hbar^2}2\left[W(0^+)-W(0^-)\right]=0,$$

because $W$ is built from quantities that (3) makes continuous.

## 4. A plane wave at the step

Let $E$ lie above both band edges $V_A$ and $V_B$, and let a wave of unit amplitude arrive from A:

$$F=e^{ik_Az}+re^{-ik_Az}\ (z<0),\qquad F=te^{ik_Bz}\ (z>0).$$

With $v_i=\hbar k_i/m_i$, conditions (3) become

$$1+r=t,\qquad v_A(1-r)=v_Bt .$$

Their solution is

$$r=\frac{v_A-v_B}{v_A+v_B},\qquad t=\frac{2v_A}{v_A+v_B}.$$

The current is $v_A(1-r^2)$ in A and $v_Bt^2$ in B. Both equal $4v_A^2v_B/(v_A+v_B)^2$, as section 3 requires.

Reflection vanishes when the velocities agree, not when the wave vectors agree. Since $v_i^2=2(E-V_i)/m_i$, the condition is $(E-V_A)/m_A=(E-V_B)/m_B$. With equal band edges and unequal masses, the wave is partly reflected.

## 5. Bound state of a symmetric well

**Set-up.** Material A now fills $|z|<L/2$ with $V=0$, and B lies outside with $V=V_0>0$. For $0<E<V_0$, an even normalisable solution is

$$F=\cos kz\ \ (|z|<L/2),\qquad F=Ce^{-\kappa(|z|-L/2)}\ \ (|z|>L/2),$$

$$k=\frac{\sqrt{2m_AE}}\hbar,\qquad \kappa=\frac{\sqrt{2m_B(V_0-E)}}\hbar .$$

**Matching.** At $z=L/2$, conditions (3) give

$$\cos\frac{kL}2=C,\qquad \frac k{m_A}\sin\frac{kL}2=\frac\kappa{m_B}C .$$

By symmetry, the interface at $-L/2$ adds no new condition. Division yields

$$k\tan\frac{kL}2=\frac{m_A}{m_B}\,\kappa . \tag{6}$$

**Scaled form.** Let

$$\theta=\frac{kL}2,\qquad q=\frac{\kappa L}2,\qquad \theta_0^2=\frac{m_AV_0L^2}{2\hbar^2}.$$

The definitions of $k$ and $\kappa$ give $q^2=(m_B/m_A)(\theta_0^2-\theta^2)$, so (6) becomes

$$\theta\tan\theta=\sqrt{\frac{m_A}{m_B}\left(\theta_0^2-\theta^2\right)},\qquad E=\frac{2\hbar^2\theta^2}{m_AL^2}. \tag{7}$$

**Existence.** For $0<\theta<\min(\pi/2,\theta_0)$ the left side rises from zero and the right side falls. If $\theta_0<\pi/2$, the right side reaches zero at $\theta_0$; otherwise the left side diverges at $\pi/2$. In either case there is one crossing. Its envelope has no node, so by Sturm's oscillation theorem it is the ground state.

**Energy balance.** Multiply (1) by the real function $F$ and integrate by parts in each layer. The interface terms are products $F\,F'/m$ and cancel by (3). Hence

$$E\int F^2dz=\int\frac{\hbar^2F'^2}{2m}\,dz+V_0\int_BF^2dz. \tag{8}$$

For the solution above, define

$$N_A=\frac12+\frac{\sin2\theta}{4\theta},\qquad N_B=\frac{\cos^2\theta}{2q},\qquad N=N_A+N_B,\qquad E_L=\frac{2\hbar^2}{m_AL^2}.$$

These follow from integrating $F^2$ over $0<z<L/2$ and $z>L/2$ in units of $L/2$. The three parts of (8), divided by the norm, are

$$T_A=\frac{E_L\theta^2}{N}\left(\frac12-\frac{\sin2\theta}{4\theta}\right),\qquad T_B=\frac{E_L}{N}\,\frac{m_A}{m_B}\,q^2N_B,\qquad U_B=V_0\frac{N_B}N,$$

and $E=T_A+T_B+U_B$.

## 6. Numerical illustration: CdTe/Cd$_{1-s}$Zn$_s$Te, heavy holes

Take a model well with $s=$ 0.2 and zero in-plane wave vector. All its parameters are assumed:

- heavy-hole masses $m_A=$ 0.6 $m_0$ in the CdTe well and $m_B=$ 0.5 $m_0$ in the barrier;
- heavy-hole barrier $V_0=$ 50 meV, strain shift included;
- well width $L=$ 6 nm.

**Root.** These values give $\theta_0=$ 2.662. Equation (7) then has the ground-state root $\theta=$ 1.156, with $q=$ 2.189.

| Quantity | Value |
|---|---|
| $E$ | 9.43 meV |
| $k$ | 0.385 nm$^{-1}$ |
| $\kappa$ | 0.730 nm$^{-1}$ |
| $F'/F$ at $L/2$, well side | −0.876 nm$^{-1}$ |
| $F'/F$ at $L/2$, barrier side | −0.730 nm$^{-1}$ |

**Kink.** The ratio of barrier slope to well slope is 0.833, equal to $m_B/m_A$ as (4) demands. The envelope is less steep on the barrier side, where the assumed mass is smaller.

**Energy balance.** The parts are $T_A=$ 4.61 meV, $T_B=$ 2.16 meV and $U_B=$ 2.66 meV. Before rounding, their sum is the energy $E$ in the table.

**Effect of the mass factor.** Continuity of $F'$ in place of $F'/m$ would replace (6) by $k\tan(kL/2)=\kappa$. The same model would then give 8.64 meV, which is lower than the energy obtained from (3).